# Bond-Switch Monte Carlo for Periodic Silica Networks with Coordination Checks: a numerical check

```python
"""Wooten-Winer-Weaire bond switching for a periodic silica network.

Result under test: switching the path C-A-B-D (links A-C, B-D become B-C, A-D)
keeps Si fourfold, O twofold and the network connected; with uniformly drawn
paths, and illegal paths counted as rejected steps, Metropolis acceptance
samples exp(-E/kT) over networks when E depends on the network alone.

Symbols: ends[o] = the two Si atoms joined by oxygen o; x = positions (nm),
Si first, then O; box = cubic period (nm); energies in eV.
"""
import math
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import erfc

rng = np.random.default_rng(12)
N_SI, N_O = 64, 128
N_ATOM, N_BOND = N_SI + N_O, 2 * N_O
DENSITY = 2.20                       # g/cm3
R0, K_R = 0.160, 2500.0              # Si-O length (nm), stiffness (eV/nm2)
K_TET, K_BRIDGE = 4.0, 0.75          # O-Si-O and Si-O-Si stiffness (eV)
BRIDGE_ANGLE = 150.0                 # preferred Si-O-Si angle (degrees)
K_REP = 1000.0                       # repulsion of unbonded atoms (eV/nm2)
REACH_OO, REACH_SI = 0.24, 0.28      # repulsion range: O-O; Si-O and Si-Si (nm)
BOND_CUT = 0.21                      # Si-O neighbour cutoff (nm)
T_ANNEAL = 3000.0                    # K
N_RANDOM, N_ANNEAL = 30, 150         # trials in the two stages
KB = const.k / const.e
KT = KB * T_ANNEAL
FORMULA_MASS = (28.085 + 2 * 15.999) * const.atomic_mass
BOX = 1e9 * (N_SI * FORMULA_MASS / (1000 * DENSITY)) ** (1 / 3)

COS0 = np.array([-1 / 3] * 3 + [math.cos(math.radians(BRIDGE_ANGLE))])
K_ANGLE = np.array([K_TET] * 3 + [K_BRIDGE])
FIRST, SECOND = np.triu_indices(N_ATOM, 1)
REACH = np.where(FIRST >= N_SI, REACH_OO, REACH_SI)


def switch(ends, bridge, i, j):
    """Switch around oxygen `bridge`; returns (new ends, moved oxygens) or None."""
    a, b = ends[bridge]
    at_a = [o for o, e in enumerate(ends) if a in e and o != bridge]
    at_b = [o for o, e in enumerate(ends) if b in e and o != bridge]
    oa, ob = at_a[i], at_b[j]
    c, d = sum(ends[oa]) - a, sum(ends[ob]) - b
    bc, ad = (min(b, c), max(b, c)), (min(a, d), max(a, d))
    if bc in ends or ad in ends:
        return None
    new = list(ends)
    new[oa], new[ob] = bc, ad
    return new, (oa, ob)


def acceptance(change, kt):
    return 1.0 if change <= 0 else math.exp(-change / kt)


def list_is_sound(ends, n_si):
    """Each Si in four links, each O between two different Si, no double link."""
    degree = np.bincount(np.array(ends).ravel(), minlength=n_si)
    return bool((degree == 4).all() and all(a != b for a, b in ends)
                and len(set(ends)) == len(ends))


def nearest_image(v, box):
    return v - box * np.rint(v / box)


def space_is_sound(x, ends, box):
    """Coordination counted from distances, and agreement with the bond list."""
    v = nearest_image(x[:N_SI, None] - x[None, N_SI:], box)
    close = np.sqrt((v ** 2).sum(-1)) < BOND_CUT
    e = np.array(ends)
    listed = close[e[:, 0], np.arange(N_O)] & close[e[:, 1], np.arange(N_O)]
    return bool((close.sum(1) == 4).all() and (close.sum(0) == 2).all()
                and listed.all())


def build(x, ends, box):
    """Difference operator for bonds and near unbonded pairs, and angle table."""
    si = np.array(ends).ravel()
    ox = N_SI + np.repeat(np.arange(N_O), 2)
    rows = np.argsort(si, kind="stable").reshape(N_SI, 4)
    other = np.empty((N_BOND, 4), dtype=int)
    for k in range(4):
        other[rows[:, k], :3] = rows[:, [m for m in range(4) if m != k]]
    other[:, 3] = np.arange(N_BOND) ^ 1
    bonded = np.zeros((N_ATOM, N_ATOM), dtype=bool)
    bonded[si, ox] = True
    v = nearest_image(x[FIRST] - x[SECOND], box)
    near = (np.einsum("ij,ij->i", v, v) < (REACH + 0.12) ** 2)
    near &= ~bonded[FIRST, SECOND]
    p = np.concatenate([si, FIRST[near]])
    q = np.concatenate([ox, SECOND[near]])
    n = len(p)
    diff = csr_matrix((np.tile([1.0, -1.0], n), np.stack([p, q], 1).ravel(),
                       np.arange(0, 2 * n + 1, 2)), shape=(n, N_ATOM))
    shift = box * np.rint((diff @ x) / box)
    return diff, diff.T.tocsr(), shift, other, REACH[near]


def energy_gradient(flat, net):
    diff, diff_t, shift, other, reach = net
    v = diff @ flat.reshape(-1, 3) - shift
    r = np.sqrt(np.einsum("ij,ij->i", v, v))
    unit = v / r[:, None]
    u = unit[:N_BOND]
    partner = u[other]
    cosine = np.einsum("bi,bji->bj", u, partner)
    miss = cosine - COS0
    w = K_ANGLE * miss
    stretch = r[:N_BOND] - R0
    over = np.maximum(reach - r[N_BOND:], 0.0)
    # every angle appears in the table twice, hence the factor 1/4
    e = (0.5 * K_R * stretch @ stretch + 0.25 * (w * miss).sum()
         + 0.5 * K_REP * over @ over)
    turn = np.einsum("bj,bji->bi", w, partner) - (w * cosine).sum(1)[:, None] * u
    g = np.empty_like(v)
    g[:N_BOND] = K_R * stretch[:, None] * u + turn / r[:N_BOND, None]
    g[N_BOND:] = -K_REP * over[:, None] * unit[N_BOND:]
    return e, (diff_t @ g).ravel()


def relax(x, ends, box, tight=False):
    step = 0.02                      # nm per unit of the minimizer's variable
    options = dict(maxiter=3000 if tight else 160, maxfun=10000, maxcor=20,
                   ftol=1e-14 if tight else 1e-6, gtol=1e-8 if tight else 1e-5)

    def scaled(y, net):
        e, g = energy_gradient(y * step, net)
        return e, g * step

    for _ in range(2):
        net = build(x, ends, box)
        out = minimize(scaled, x.ravel() / step, args=(net,), jac=True,
                       method="L-BFGS-B", options=options)
        x = out.x.reshape(-1, 3) * step
        e = energy_gradient(x.ravel(), build(x, ends, box))[0]
        if abs(e - out.fun) < 1e-6:  # no pair was missing from the list
            break
    return x, e


def place(x, ends, moved, box):
    x = x.copy()
    for o in moved:
        a, b = ends[o]
        x[N_SI + o] = x[a] + 0.5 * nearest_image(x[b] - x[a], box)
    return x


def energy_from_coordinates(x, box):
    """The same energy by explicit sums, using distances and no bond list."""
    v = nearest_image(x[None] - x[:, None], box)
    r = np.sqrt((v ** 2).sum(-1))
    is_si = np.arange(N_ATOM) < N_SI
    bond = (r < BOND_CUT) & (is_si[:, None] != is_si[None])
    total = 0.0
    for i in range(N_ATOM):
        k, c0 = (K_TET, -1 / 3) if is_si[i] else (K_BRIDGE, COS0[3])
        for p, q in combinations(np.flatnonzero(bond[i]), 2):
            total += 0.5 * k * (v[i, p] @ v[i, q] / (r[i, p] * r[i, q]) - c0) ** 2
        for j in range(i + 1, N_ATOM):
            if bond[i, j]:
                total += 0.5 * K_R * (r[i, j] - R0) ** 2
            else:
                reach = REACH_SI if is_si[i] or is_si[j] else REACH_OO
                if r[i, j] < reach:
                    total += 0.5 * K_REP * (reach - r[i, j]) ** 2
    return total


def ring_shares(ends):
    """Shortest loop through each pair of links at each Si; shares by size.

    The search runs on the periodic graph and ignores image shifts, so loops
    that close only by wrapping around the box are counted as rings too.
    """
    near = [[] for _ in range(N_SI)]
    for a, b in ends:
        near[a].append(b)
        near[b].append(a)
    sizes = []
    for centre in range(N_SI):
        for p, q in combinations(near[centre], 2):
            seen, front, length = {centre, p}, [p], 0
            while q not in seen and front:
                front = list({m for s in front for m in near[s]} - seen)
                seen.update(front)
                length += 1
            assert q in seen
            sizes.append(length + 2)
    return np.bincount(sizes, minlength=12) / len(sizes)


def bragg(x, box):
    """Si intensity of the crystal's 220 family, 1 for the ideal crystal."""
    family = [h for h in product((-4, 0, 4), repeat=3) if h.count(0) == 1]
    phase = np.exp(2j * np.pi / box * (x[:N_SI] @ np.array(family).T))
    return float((np.abs(phase.mean(0)) ** 2).mean())


def log_det_hessian(x, ends, box):
    net, h, n = build(x, ends, box), 1e-6, 3 * N_ATOM
    hess, flat = np.empty((n, n)), x.ravel().copy()
    for k in range(n):
        keep = flat[k]
        flat[k] = keep + h
        up = energy_gradient(flat, net)[1]
        flat[k] = keep - h
        hess[k] = (up - energy_gradient(flat, net)[1]) / (2 * h)
        flat[k] = keep
    modes = np.linalg.eigvalsh(0.5 * (hess + hess.T))
    modes = modes[np.argsort(np.abs(modes))][3:]     # drop three translations
    assert modes.min() > 0, "relaxed network is not a minimum"
    return float(np.log(modes).sum())


def coulomb(x, box, alpha_box):
    """Ewald energy (eV) for charges +2 on Si and -1 on O."""
    charge = np.where(np.arange(N_ATOM) < N_SI, 2.0, -1.0)
    alpha = alpha_box / box
    r = np.sqrt((nearest_image(x[FIRST] - x[SECOND], box) ** 2).sum(1))
    real = (charge[FIRST] * charge[SECOND] * erfc(alpha * r) / r).sum()
    m = np.array([h for h in product(range(-11, 12), repeat=3) if any(h)])
    k = 2 * np.pi / box * m
    k2 = (k ** 2).sum(1)
    s2 = np.abs(np.exp(1j * (k @ x.T)) @ charge) ** 2
    wave = 2 * np.pi / box ** 3 * (np.exp(-k2 / (4 * alpha ** 2)) / k2 * s2).sum()
    own = alpha / math.sqrt(math.pi) * (charge ** 2).sum()
    return const.e / (4 * np.pi * const.epsilon_0) * 1e9 * (real + wave - own)


# ---- sampling law on every labelled 4-regular simple graph with 7 vertices
start = tuple(sorted(tuple(sorted((i, (i + s) % 7))) for i in range(7)
                     for s in (1, 2)))
index, queue, moves = {start: 0}, [start], []
for state in queue:                  # the list grows while it is read
    assert list_is_sound(state, 7)
    for o, i, j in product(range(14), range(3), range(3)):
        result = switch(state, o, i, j)
        if result is not None:
            key = tuple(sorted(result[0]))
            if key not in index:
                index[key] = len(queue)
                queue.append(key)
            moves.append((index[state], index[key]))
n_graph = len(queue)
# the complement is a 7-cycle, or a triangle plus a 4-cycle
assert n_graph == math.factorial(6) // 2 + math.comb(7, 3) * 3
count = np.zeros((n_graph, n_graph))
np.add.at(count, tuple(np.array(moves).T), 1)
assert np.array_equal(count, count.T)
toy_energy = rng.normal(size=n_graph)                # in units of kT
accept = np.minimum(1, np.exp(toy_energy[:, None] - toy_energy[None]))
legal = count.sum(1)


def stationary(proposal):
    p = proposal * accept
    np.fill_diagonal(p, 0)
    np.fill_diagonal(p, 1 - p.sum(1))
    a = p.T - np.eye(n_graph)
    a[-1] = 1
    rhs = np.zeros(n_graph)
    rhs[-1] = 1
    return np.linalg.solve(a, rhs)


boltzmann = np.exp(-toy_energy)
boltzmann /= boltzmann.sum()
weighted = legal * boltzmann / (legal @ boltzmann)
err_counted = np.abs(stationary(count / 126) / boltzmann - 1).max()
redraw = stationary(count / legal[:, None])
err_redraw = np.abs(redraw / boltzmann - 1).max()
assert err_counted < 1e-8
assert np.abs(redraw / weighted - 1).max() < 1e-8 and err_redraw > 0.05

# ---- crystal start: diamond arrangement of Si, O on every link
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
cell = np.concatenate([fcc, fcc + 1]) / 8
si_pos = BOX * np.concatenate([cell + np.array(t) / 2
                               for t in product((0, 1), repeat=3)])
gap = np.sqrt((nearest_image(si_pos[:, None] - si_pos[None], BOX) ** 2).sum(-1))
ends = [(int(a), int(b)) for a, b in zip(*np.where(gap < 0.24 * BOX)) if a < b]
assert len(ends) == N_O and list_is_sound(ends, N_SI)
x = place(np.concatenate([si_pos, np.zeros((N_O, 3))]), ends, range(N_O), BOX)
x += rng.normal(scale=0.01, size=x.shape)
x, energy = relax(x, ends, BOX, tight=True)
assert space_is_sound(x, ends, BOX)
crystal_energy, crystal_bragg = energy, bragg(x, BOX)
assert ring_shares(ends)[6] == 1.0

# the checkers must notice a wrong move: one oxygen handed over alone
wrong = list(ends)
a0, b0 = wrong[0]
wrong[0] = (a0, next(s for s in range(N_SI) if s not in (a0, b0)
                     and tuple(sorted((a0, s))) not in ends))
assert not list_is_sound(wrong, N_SI)
assert not space_is_sound(place(x, wrong, [0], BOX), wrong, BOX)

# gradient against finite differences, on a freshly switched network
test_ends, test_moved = switch(ends, 0, 0, 0)
test_x = place(x, test_ends, test_moved, BOX).ravel()
test_net = build(test_x.reshape(-1, 3), test_ends, BOX)
way = rng.normal(size=test_x.size)
way /= np.linalg.norm(way)
slope = (energy_gradient(test_x + 1e-6 * way, test_net)[0]
         - energy_gradient(test_x - 1e-6 * way, test_net)[0]) / 2e-6
gradient = energy_gradient(test_x, test_net)[1]
assert abs(slope - gradient @ way) < 1e-5 * np.linalg.norm(gradient)


def draw(ends):
    return switch(ends, int(rng.integers(N_O)), int(rng.integers(3)),
                  int(rng.integers(3)))


# ---- Monte Carlo run
tally = {s: dict(trials=0, illegal=0, unsound=0, accepted=0)
         for s in ("random", "anneal")}
first_switch, uphill, verified = None, None, 0
for stage, n_trial, kt in (("random", N_RANDOM, math.inf),
                           ("anneal", N_ANNEAL, KT)):
    for _ in range(n_trial):
        tally[stage]["trials"] += 1
        result = draw(ends)
        if result is None:
            tally[stage]["illegal"] += 1
        else:
            new, moved = result
            assert list_is_sound(new, N_SI)
            new_x, new_e = relax(place(x, new, moved, BOX), new, BOX)
            if first_switch is None:
                first_switch = ([ends[o] for o in moved], [new[o] for o in moved],
                                new_e - energy)
            if not space_is_sound(new_x, new, BOX):
                tally[stage]["unsound"] += 1
            else:
                chance, u = acceptance(new_e - energy, kt), rng.random()
                if stage == "anneal" and uphill is None and new_e > energy:
                    uphill = (new_e - energy, chance, u, u < chance)
                if u < chance:
                    x, ends, energy = new_x, new, new_e
                    tally[stage]["accepted"] += 1
        assert list_is_sound(ends, N_SI) and space_is_sound(x, ends, BOX)
        verified += 1
    if stage == "random":
        random_energy = energy
loose_energy = energy
x, energy = relax(x, ends, BOX, tight=True)
assert space_is_sound(x, ends, BOX) and energy < random_energy
assert abs(energy_from_coordinates(x, BOX) - energy) < 1e-6 * max(1, energy)
links = np.array(ends)
graph = csr_matrix((np.ones(N_O), (links[:, 0], links[:, 1])), shape=(N_SI, N_SI))
assert connected_components(graph, directed=False)[0] == 1
rings, glass_bragg = ring_shares(ends), bragg(x, BOX)
assert rings[6] < 0.9 and glass_bragg < 0.5 * crystal_bragg

# ---- structure of the final network
diff, _, shift, other, _ = build(x, ends, BOX)
vec = (diff @ x - shift)[:N_BOND]
length = np.sqrt((vec ** 2).sum(1))
unit = vec / length[:, None]
angle = np.degrees(np.arccos(np.clip(
    np.einsum("bi,bji->bj", unit, unit[other]), -1, 1)))

# ---- effects left out, sized on switches of the final network
mismatch, changes = [], []
glass_log, glass_coul = log_det_hessian(x, ends, BOX), coulomb(x, BOX, 8.0)
assert abs(coulomb(x, BOX, 9.0) - glass_coul) < 0.02
for _ in range(20):
    result = draw(ends)
    if result is None:
        continue
    new, moved = result
    fx, fe = relax(place(x, new, moved, BOX), new, BOX)
    if not space_is_sound(fx, new, BOX):
        continue
    mismatch.append(relax(place(fx, ends, moved, BOX), ends, BOX)[1] - energy)
    if len(changes) < 3:
        fx, fe = relax(fx, new, BOX, tight=True)
        changes.append((fe - energy,
                        0.5 * KT * (log_det_hessian(fx, new, BOX) - glass_log),
                        coulomb(fx, BOX, 8.0) - glass_coul))
    if len(mismatch) == 6:
        break
assert len(changes) == 3
changes, mismatch = np.abs(changes).mean(0), np.abs(mismatch)
scan = [(energy, 1.0)]
for s in (0.97, 0.98, 0.99, 1.01, 1.02, 1.03):
    scan.append((relax(x * s, ends, BOX * s)[1], s))
best_energy, best_scale = min(scan)
PAIR_ENERGY = 5.0                    # rough cost of a pair of broken-bond defects
broken = N_BOND * math.exp(-PAIR_ENERGY / (2 * KT))

print(f"Si atoms {N_SI}, O atoms {N_O}, density {DENSITY:.2f} g/cm3")
print(f"box edge {BOX:.4f} nm")
print(f"Si-O length {R0:.3f} nm, stiffness {K_R:.0f} eV/nm2")
print(f"angle stiffness O-Si-O {K_TET:.2f} eV, Si-O-Si {K_BRIDGE:.2f} eV")
print(f"preferred Si-O-Si angle {BRIDGE_ANGLE:.0f} deg")
print(f"repulsion {K_REP:.0f} eV/nm2, O-O {REACH_OO} nm, others {REACH_SI} nm")
print(f"neighbour cutoff {BOND_CUT:.2f} nm")
print(f"anneal temperature {T_ANNEAL:.0f} K, kT {KT:.4f} eV")
print(f"7-vertex graphs reached {n_graph}")
print(f"legal paths of 126: min {legal.min():.0f}, max {legal.max():.0f}")
print(f"largest relative error, refusals counted {err_counted:.1e}")
print(f"largest relative error, paths redrawn {err_redraw:.3f}")
print(f"crystal energy {crystal_energy:.3f} eV")
print(f"first switch, Si pairs before {first_switch[0]}")
print(f"first switch, Si pairs after {first_switch[1]}")
print(f"first switch, energy change {first_switch[2]:.3f} eV")
for stage, t in tally.items():
    print(f"{stage}: trials {t['trials']}, illegal {t['illegal']}, "
          f"unsound {t['unsound']}, accepted {t['accepted']}")
print(f"states verified after a trial {verified}")
print(f"energy after random stage {random_energy:.2f} eV")
if uphill is not None:
    print(f"first sound uphill anneal trial: change {uphill[0]:.3f} eV")
    print(f"  probability {uphill[1]:.3g}, draw {uphill[2]:.3f}, "
          f"accepted {uphill[3]}")
print(f"energy after anneal {loose_energy:.3f} eV")
print(f"same network, tightly relaxed {energy:.3f} eV")
print(f"glass minus crystal {(energy - crystal_energy) / N_SI:.3f} eV per Si")
print(f"Si-O length mean {length.mean():.4f} nm, spread {length.std():.4f} nm")
print(f"Si-O length min {length.min():.4f} nm, max {length.max():.4f} nm")
print(f"O-Si-O mean {angle[:, :3].mean():.1f} deg, "
      f"spread {angle[:, :3].std():.1f} deg")
print(f"Si-O-Si mean {angle[:, 3].mean():.1f} deg, "
      f"spread {angle[:, 3].std():.1f} deg")
for size in range(3, 9):
    print(f"share (box wraps counted) of {size}-rings {100 * rings[size]:.1f} %")
print(f"share (box wraps counted) of larger rings {100 * rings[9:].sum():.1f} %")
print(f"220 intensity crystal {crystal_bragg:.3f}, glass {glass_bragg:.3f}")
print(f"mean |change| per switch, model energy {changes[0]:.2f} eV")
print(f"mean |change| per switch, vibrational {changes[1]:.2f} eV")
print(f"mean |change| per switch, Coulomb {changes[2]:.2f} eV")
print(f"undone switches {len(mismatch)}: median mismatch "
      f"{np.median(mismatch):.3f} eV, max {mismatch.max():.3f} eV")
print(f"best density in scan {DENSITY / best_scale ** 3:.2f} g/cm3")
print(f"energy gained there {energy - best_energy:.2f} eV per cell")
print(f"rough defect-pair energy {PAIR_ENERGY:.1f} eV")
print(f"expected broken bonds per cell volume, large sample {broken:.3f}")
print("every check passed")
```

Printed output:

```
Si atoms 64, O atoms 128, density 2.20 g/cm3
box edge 1.4264 nm
Si-O length 0.160 nm, stiffness 2500 eV/nm2
angle stiffness O-Si-O 4.00 eV, Si-O-Si 0.75 eV
preferred Si-O-Si angle 150 deg
repulsion 1000 eV/nm2, O-O 0.24 nm, others 0.28 nm
neighbour cutoff 0.21 nm
anneal temperature 3000 K, kT 0.2585 eV
7-vertex graphs reached 465
legal paths of 126: min 35, max 48
largest relative error, refusals counted 3.5e-13
largest relative error, paths redrawn 0.254
crystal energy 0.073 eV
first switch, Si pairs before [(0, 46), (19, 29)]
first switch, Si pairs after [(29, 46), (0, 19)]
first switch, energy change 1.468 eV
random: trials 30, illegal 0, unsound 8, accepted 22
anneal: trials 150, illegal 0, unsound 76, accepted 11
states verified after a trial 180
energy after random stage 221.31 eV
first sound uphill anneal trial: change 18.686 eV
  probability 4.06e-32, draw 0.486, accepted False
energy after anneal 154.396 eV
same network, tightly relaxed 154.395 eV
glass minus crystal 2.411 eV per Si
Si-O length mean 0.1731 nm, spread 0.0104 nm
Si-O length min 0.1520 nm, max 0.2090 nm
O-Si-O mean 108.7 deg, spread 17.5 deg
Si-O-Si mean 153.2 deg, spread 17.7 deg
share (box wraps counted) of 3-rings 0.0 %
share (box wraps counted) of 4-rings 6.2 %
share (box wraps counted) of 5-rings 24.7 %
share (box wraps counted) of 6-rings 56.0 %
share (box wraps counted) of 7-rings 12.5 %
share (box wraps counted) of 8-rings 0.5 %
share (box wraps counted) of larger rings 0.0 %
220 intensity crystal 0.888, glass 0.011
mean |change| per switch, model energy 19.77 eV
mean |change| per switch, vibrational 1.68 eV
mean |change| per switch, Coulomb 14.12 eV
undone switches 6: median mismatch 0.001 eV, max 0.001 eV
best density in scan 2.41 g/cm3
energy gained there 31.23 eV per cell
rough defect-pair energy 5.0 eV
expected broken bonds per cell volume, large sample 0.016
every check passed
```
